# Split Excited States in Circular [100] Silicon Nanowires: a program that tests the result

```python
"""
Result under test: in a circular hard-wall silicon wire along x = [100], the
first excited doublet is degenerate in the two +-x valleys (masses mt, mt in
the cross-section) and split in the four +-y, +-z valleys (masses ml, mt).
The splitting S, in units hbar^2/(2 m0 R^2), obeys
  (mu_t-mu_l)(pi^2-j^2/4) <= S <= (mu_t-mu_l)(3j^2/4-pi^2/4),
and is (mu_t-mu_l) j^2/2 to first order in the anisotropy.
Symbols: R radius, m0 free-electron mass, mu = m0/m inverse mass,
j = first positive zero of the Bessel function J1. Angle phi starts at y.
A parity class is (odd in y?, odd in z?). Energies are at k_x = 0.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_jacobi, jn_zeros, jv, jvp, kve

# quadrature on the unit disk
nodes, weights = np.polynomial.legendre.leggauss(48)
radius = (nodes + 1) / 2
n_angle = 96
angle = 2 * np.pi * np.arange(n_angle) / n_angle
disk_weight = np.outer(weights / 2 * radius,
                       np.full(n_angle, 2 * np.pi / n_angle)).ravel()
cos_a, sin_a = np.cos(angle), np.sin(angle)


def cartesian_gradient(radial, radial_slope, trig, trig_slope):
    """y and z derivatives of radial(r)*trig(phi) on the grid."""
    d_r = np.outer(radial_slope, trig)
    d_phi = np.outer(radial / radius, trig_slope)
    return ((d_r * cos_a - d_phi * sin_a).ravel(),
            (d_r * sin_a + d_phi * cos_a).ravel())


@lru_cache(maxsize=None)
def matrices(odd_y, odd_z, degree, hard):
    """Matrices of k_y^2, k_z^2, overlap and boundary integral."""
    values, grad_y, grad_z, edge = [], [], [], []
    first = 1 if odd_y != odd_z else (2 if odd_z else 0)
    x = 2 * radius**2 - 1
    for m in range(first, degree + 1, 2):
        if odd_z:
            trig, trig_slope = np.sin(m * angle), m * np.cos(m * angle)
        else:
            trig, trig_slope = np.cos(m * angle), -m * np.sin(m * angle)
        for k in range((degree - m) // 2 + 1):
            poly = eval_jacobi(k, 0, m, x)
            slope = np.zeros_like(x)
            if k > 0:
                slope = (k + m + 1) / 2 * eval_jacobi(k - 1, 1, m + 1, x)
            g = radius**m * poly
            dg = radius**m * slope * 4 * radius
            if m > 0:
                dg = dg + m * radius**(m - 1) * poly
            if hard:
                wall = 1 - radius**2
                dg = dg * wall - 2 * radius * g
                g = g * wall
            gy, gz = cartesian_gradient(g, dg, trig, trig_slope)
            values.append(np.outer(g, trig).ravel())
            grad_y.append(gy)
            grad_z.append(gz)
            edge.append(0 * trig if hard else trig)
    values, grad_y, grad_z, edge = map(np.array,
                                       (values, grad_y, grad_z, edge))
    return ((grad_y * disk_weight) @ grad_y.T,
            (grad_z * disk_weight) @ grad_z.T,
            (values * disk_weight) @ values.T,
            edge @ edge.T * 2 * np.pi / n_angle)


def levels(mu_y, mu_z, parity, degree=20, wall_stiffness=None):
    """Eigenvalues in one class; a finite stiffness gives a soft wall."""
    hard = wall_stiffness is None
    ky2, kz2, overlap, edge = matrices(*parity, degree, hard)
    energy = mu_y * ky2 + mu_z * kz2
    if not hard:
        energy = energy + wall_stiffness * edge
    return eigh(energy, overlap, eigvals_only=True)


EVEN, ODD_Y, ODD_Z, ODD_BOTH = ((False, False), (True, False),
                                (False, True), (True, True))
NAMES = {EVEN: "even-even", ODD_Y: "odd-y", ODD_Z: "odd-z",
         ODD_BOTH: "odd-odd"}


def splitting(mu_y, mu_z, degree=20):
    return (levels(mu_y, mu_z, ODD_Z, degree)[0]
            - levels(mu_y, mu_z, ODD_Y, degree)[0])


# inputs: rough typical silicon values and a chosen wire
m_l, m_t = 0.92, 0.19
R_nm, temperature = 4.0, 300.0
mu_l, mu_t = 1 / m_l, 1 / m_t
d_mu = mu_t - mu_l
hb2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2
unit = hb2 / R_nm**2                                     # meV
j0, j = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]

# isotropic valleys against Bessel zeros
iso_ground = levels(mu_t, mu_t, EVEN)[0]
iso_y = levels(mu_t, mu_t, ODD_Y)[0]
iso_z = levels(mu_t, mu_t, ODD_Z)[0]
assert abs(iso_ground / (mu_t * j0**2) - 1) < 1e-9
assert abs(iso_y / (mu_t * j**2) - 1) < 1e-9
assert abs(iso_z / iso_y - 1) < 1e-9

# share of k_y^2 in J1(j r) cos(phi), by quadrature
bessel = jv(1, j * radius)
gy, gz = cartesian_gradient(bessel, j * jvp(1, j * radius), cos_a, -sin_a)
norm = disk_weight @ np.outer(bessel, cos_a).ravel()**2
share_y = disk_weight @ gy**2 / norm / j**2
share_z = disk_weight @ gz**2 / norm / j**2
assert abs(share_y - 0.75) < 1e-10 and abs(share_z - 0.25) < 1e-10

# first-order splitting: its error must be cubic in the anisotropy
errors = [splitting(1 - d, 1 + d) - j**2 * d for d in (0.05, 0.10)]
cubic_ratio = errors[1] / errors[0]
assert abs(errors[0]) < 0.01 * j**2 * 0.05
assert 7 < cubic_ratio < 9

# two-sided bounds over a range of mass ratios
low_c, high_c = np.pi**2 - j**2 / 4, 3 * j**2 / 4 - np.pi**2 / 4
assert low_c > 0
for ratio in (1.2, 2.0, m_l / m_t, 10.0, 30.0):
    scaled = splitting(1.0, ratio) / (ratio - 1)
    assert low_c < scaled < high_c

# silicon y valley: y heavy, z light
e_y = levels(mu_l, mu_t, ODD_Y)[0]
e_z = levels(mu_l, mu_t, ODD_Z)[0]
S = e_z - e_y
basis_shift = max(abs(levels(mu_l, mu_t, p, 20)[0]
                      - levels(mu_l, mu_t, p, 14)[0])
                  for p in (EVEN, ODD_Y, ODD_Z)) * unit
assert basis_shift < 1e-3


# independent solution: stretched ellipse and Mathieu's equation
def mathieu_edge(eps, odd_z):
    q = eps * (m_l - m_t) / 4
    orders = 2 * np.arange(25) + 1
    angular = (np.diag(orders.astype(float)**2)
               + q * (np.eye(25, k=1) + np.eye(25, k=-1)))
    angular[0, 0] += -q if odd_z else q
    a = np.linalg.eigvalsh(angular)[0]
    edge_u = np.arctanh(np.sqrt(m_t / m_l))
    start = [0.0, 1.0] if odd_z else [1.0, 0.0]
    run = solve_ivp(lambda u, f: [f[1], (a - 2*q*np.cosh(2*u)) * f[0]],
                    (0, edge_u), start, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    return run.y[0, -1]


base = mu_l * j**2
mathieu_y = brentq(mathieu_edge, base + d_mu * np.pi**2 / 4,
                   base + d_mu * j**2 / 4, args=(False,), xtol=1e-10)
mathieu_z = brentq(mathieu_edge, base + d_mu * np.pi**2,
                   base + d_mu * 3 * j**2 / 4, args=(True,), xtol=1e-10)
assert abs(mathieu_y / e_y - 1) < 1e-6
assert abs(mathieu_z / e_z - 1) < 1e-6

# z valleys have the same energies with the orbitals exchanged
assert abs(levels(mu_t, mu_l, ODD_Z)[0] / e_y - 1) < 1e-8
assert abs(levels(mu_t, mu_l, ODD_Y)[0] / e_z - 1) < 1e-8

# order of levels inside one y valley
ladder = sorted((e, NAMES[p]) for p in NAMES
                for e in levels(mu_l, mu_t, p)[:6])
assert ladder[0][1] == "even-even" and ladder[1][1] == "odd-y"
assert ladder[2][0] - ladder[1][0] > 0.1
upper_rank = [name for _, name in ladder].index("odd-z")
assert upper_rank >= 3

# neglected effect: finite oxide barrier (rough values)
barrier_meV, m_ox = 3100.0, 0.5
v = barrier_meV / unit


def soft_level(mu_y, mu_z, parity):
    eps = 0.0
    for _ in range(12):
        stiffness = np.sqrt(m_ox * (v - eps)) / m_ox
        eps = levels(mu_y, mu_z, parity, wall_stiffness=stiffness)[0]
    return eps


def bessel_match(eps):
    k, kappa = np.sqrt(eps * m_t), np.sqrt(m_ox * (v - eps))
    log_slope = -kappa * (kve(0, kappa) / kve(1, kappa) + 1 / kappa)
    return mu_t * k * jvp(1, k) - log_slope / m_ox * jv(1, k)


soft_iso_y = soft_level(mu_t, mu_t, ODD_Y)
soft_iso_z = soft_level(mu_t, mu_t, ODD_Z)
soft_exact = brentq(bessel_match, mu_t * 1.0, mu_t * j**2)
assert abs(soft_iso_y / soft_exact - 1) < 0.01
assert abs(soft_iso_z / soft_iso_y - 1) < 1e-8
soft_y = soft_level(mu_l, mu_t, ODD_Y)
soft_z = soft_level(mu_l, mu_t, ODD_Z)
assert soft_z > soft_y

# neglected effect: nonparabolicity, E(1 + alpha E) = parabolic energy
alpha = 0.5e-3                                          # 1/meV, rough


def nonparabolic(energy):
    return (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)


S_nonpar = nonparabolic(e_z * unit) - nonparabolic(e_y * unit)

# neglected effect: semi-axes R(1+e), R(1-e) split the x-valley doublet
e_shape = 0.02
S_shape = splitting(mu_t / (1 + e_shape)**2,
                    mu_t / (1 - e_shape)**2) * unit
assert S_shape > 0

# neglected effects: charge, temperature, collisions (rough inputs)
line_density, eps_r, mobility = 1e6, 11.7, 200.0        # 1/cm, -, cm2/Vs
charge_drop = (line_density * 100 * const.e
               / (4 * np.pi * const.epsilon_0 * eps_r) * 1e3)
kT = const.k * temperature / const.e * 1e3
tau = m_t * const.m_e * mobility * 1e-4 / const.e
broadening = const.hbar / tau / const.e * 1e3

print(f"Radius {R_nm:.1f} nm; m_l {m_l:.2f} m0; m_t {m_t:.2f} m0 (rough)")
print(f"Inverse masses mu_l, mu_t: {mu_l:.4f}, {mu_t:.4f}")
print(f"Bessel zeros j01, j11: {j0:.5f}, {j:.5f}")
print(f"hbar^2/(2 m0): {hb2:.3f} meV nm^2")
print(f"Energy unit hbar^2/(2 m0 R^2): {unit:.4f} meV")
print(f"Shares of k_y^2, k_z^2 in J1 cos(phi): {share_y:.6f}, {share_z:.6f}")
print(f"First-order error ratio, anisotropy doubled: {cubic_ratio:.3f}")
print("--- two x valleys (m_t, m_t) ---")
print(f"Ground level: {iso_ground*unit:.2f} meV")
print(f"Doublet: {iso_y*unit:.2f} and {iso_z*unit:.2f} meV")
print("--- each of the four y, z valleys (m_l, m_t) ---")
print("Levels of a y valley, in order:")
for rank, (energy, name) in enumerate(ladder[:7]):
    print(f"  excited state {rank}: {energy*unit:.2f} meV, {name}")
print(f"Ellipse axis ratio sqrt(m_l/m_t): {np.sqrt(m_l/m_t):.4f}")
print(f"Mathieu odd-y, odd-z: {mathieu_y*unit:.2f}, "
      f"{mathieu_z*unit:.2f} meV")
print(f"Upper partner is excited state number {upper_rank}")
print(f"Gap ground to first excited: {(e_y-ladder[0][0])*unit:.2f} meV")
print(f"Doublet splitting: {S*unit:.2f} meV = {S*unit/1e3:.4f} eV")
print(f"First-order splitting: {d_mu*j**2/2*unit:.2f} meV")
print(f"Lower, upper bound: {d_mu*low_c*unit:.2f}, "
      f"{d_mu*high_c*unit:.2f} meV")
print(f"Bound coefficients: {low_c:.4f}, {high_c:.4f}")
print(f"S/(mu_t-mu_l), first-order value: {S/d_mu:.4f}, {j**2/2:.4f}")
print(f"False doublet, mean inverse mass: {(mu_l+mu_t)/2*j**2*unit:.2f} meV")
print(f"Basis shift, degree 14 to 20: {basis_shift:.1e} meV")
print("--- neglected effects (rough inputs) ---")
print(f"Barrier {barrier_meV/1e3:.1f} eV, oxide mass {m_ox:.1f} m0")
print(f"Soft-wall odd-y, odd-z: {soft_y*unit:.2f}, {soft_z*unit:.2f} meV")
print(f"Soft-wall splitting: {(soft_z-soft_y)*unit:.2f} meV")
print(f"Soft-wall x doublet: {soft_iso_y*unit:.2f} meV; "
      f"exact matching {soft_exact*unit:.2f} meV")
print(f"Nonparabolicity {alpha*1e3:.1f} 1/eV: splitting {S_nonpar:.2f} meV")
print(f"Semi-axes +-{e_shape*100:.0f}%: x doublet splits {S_shape:.2f} meV")
print(f"Line density {line_density:.0e} 1/cm, permittivity {eps_r:.1f}: "
      f"drop {charge_drop:.1f} meV")
print(f"Thermal energy at {temperature:.0f} K: {kT:.2f} meV")
print(f"Mobility {mobility:.0f} cm2/Vs: hbar/tau {broadening:.1f} meV")
print("all assertions hold")
```

Running it gives:

```
Radius 4.0 nm; m_l 0.92 m0; m_t 0.19 m0 (rough)
Inverse masses mu_l, mu_t: 1.0870, 5.2632
Bessel zeros j01, j11: 2.40483, 3.83171
hbar^2/(2 m0): 38.100 meV nm^2
Energy unit hbar^2/(2 m0 R^2): 2.3812 meV
Shares of k_y^2, k_z^2 in J1 cos(phi): 0.750000, 0.250000
First-order error ratio, anisotropy doubled: 8.011
--- two x valleys (m_t, m_t) ---
Ground level: 72.48 meV
Doublet: 184.01 and 184.01 meV
--- each of the four y, z valleys (m_l, m_t) ---
Levels of a y valley, in order:
  excited state 0: 42.98 meV, even-even
  excited state 1: 72.24 meV, odd-y
  excited state 2: 112.14 meV, even-even
  excited state 3: 144.54 meV, odd-z
  excited state 4: 163.28 meV, odd-y
  excited state 5: 190.82 meV, odd-odd
  excited state 6: 226.00 meV, even-even
Ellipse axis ratio sqrt(m_l/m_t): 2.2005
Mathieu odd-y, odd-z: 72.24, 144.54 meV
Upper partner is excited state number 3
Gap ground to first excited: 29.27 meV
Doublet splitting: 72.29 meV = 0.0723 eV
First-order splitting: 73.00 meV
Lower, upper bound: 61.65, 84.97 meV
Bound coefficients: 6.1991, 8.5441
S/(mu_t-mu_l), first-order value: 7.2697, 7.3410
False doublet, mean inverse mass: 111.00 meV
Basis shift, degree 14 to 20: 1.4e-11 meV
--- neglected effects (rough inputs) ---
Barrier 3.1 eV, oxide mass 0.5 m0
Soft-wall odd-y, odd-z: 63.40, 120.42 meV
Soft-wall splitting: 57.01 meV
Soft-wall x doublet: 150.20 meV; exact matching 150.78 meV
Nonparabolicity 0.5 1/eV: splitting 65.57 meV
Semi-axes +-2%: x doublet splits 7.37 meV
Line density 1e+06 1/cm, permittivity 11.7: drop 12.3 meV
Thermal energy at 300 K: 25.85 meV
Mobility 200 cm2/Vs: hbar/tau 30.5 meV
all assertions hold
```
